\section*{Why germanium dioxide films on germanium lose GeO during annealing}

\section*{Question}

A film of GeO$_2$ on a germanium wafer is annealed in vacuum. It becomes thinner, and the vapour that leaves it is GeO, not GeO$_2$. Why does this happen, what part does the buried interface play, and how long does a given film last?

\section*{Which reaction feeds the loss}

Germanium monoxide can disproportionate, $2\,\mathrm{GeO}\to\mathrm{Ge}+\mathrm{GeO_2}$. That reaction consumes the monoxide. The loss is fed by its reverse, comproportionation, in which the substrate reduces the oxide it touches:
\begin{equation}
\mathrm{Ge}+\mathrm{GeO_2}\rightleftharpoons 2\,\mathrm{GeO}.
\label{eq:react}
\end{equation}
To find the solids used per emitted molecule, write $a\,\mathrm{Ge}+b\,\mathrm{GeO_2}\to\mathrm{GeO}$. Oxygen balance gives $2b=1$ and germanium balance gives $a+b=1$, so $a=b=\tfrac12$. Two emitted molecules cost one GeO$_2$ unit of the film and one atom of the substrate.

\section*{What the interface fixes}

Let $h_1$ and $s_1$ be the enthalpy and entropy of forming one GeO vapour molecule from $\tfrac12$Ge and $\tfrac12$GeO$_2$ at the standard pressure $p^\circ=1$ bar, and let $g_1=h_1-Ts_1$. In a sealed volume $V$ holding both solids and $n$ molecules of ideal vapour at $p=nkT/V$, the free energy relative to the solids is
\begin{equation}
F(n)=n g_1+nkT\left[\ln\frac{p}{p^\circ}-1\right].
\end{equation}
The $-1$ converts the Gibbs energy of the gas to a Helmholtz energy; the volume of the solids is neglected. Since $p\propto n$, the logarithm contributes $nkT\cdot(1/n)=kT$ to the derivative, which cancels the $-kT$:
\begin{equation}
\frac{dF}{dn}=g_1+kT\ln\frac{p}{p^\circ}=0
\quad\Rightarrow\quad
p_{\rm eq}=p^\circ e^{s_1/k-h_1/kT}.
\label{eq:peq}
\end{equation}

I take the rounded inputs $h_1=2.40$ eV and $s_1=1.95$ meV/K. At $T=873$ K, where $kT=0.0752$ eV, the exponent is $22.6-31.9=-9.3$, and $p_{\rm eq}=0.070$ Torr. This is a model value. The enthalpy $h_1$ depends on the form of the oxide and on the data taken for GeO gas, and raising it by 0.1 to 0.2 eV lowers $p_{\rm eq}$ by a factor of 4 to 14.

Without germanium, the oxide must release oxygen as well: $\mathrm{GeO_2}\to\mathrm{GeO}+\tfrac12\mathrm{O_2}$. With pressures in bar, its equilibrium condition is
\begin{equation}
p_{\rm GeO}\,p_{\rm O_2}^{1/2}=K_2=e^{s_2/k-h_2/kT}.
\end{equation}
Put $p_{\rm O_2}=r\,p_{\rm GeO}$. Then $\sqrt r\,p_{\rm GeO}^{3/2}=K_2$, or
\begin{equation}
p_{\rm GeO}=\left(\frac{K_2}{\sqrt r}\right)^{2/3}.
\end{equation}
If the oxide evaporates into vacuum without changing composition, one O$_2$ leaves for every two GeO. An evaporation flux is proportional to $p/\sqrt m$, as shown below, so for equal sticking probabilities $r=\tfrac12\sqrt{m_{\rm O_2}/m_{\rm GeO}}$. With $h_2=5.30$ eV and $s_2=2.90$ meV/K this gives $2.5\times10^{-8}$ Torr at 873 K. The substrate raises the GeO pressure by a factor of $2.8\times10^6$.

The reason is that germanium takes up the oxygen which the oxide would otherwise have to expel as O$_2$. The oxygen pressure in balance with the interface, $(K_2/p_{\rm eq})^2$ in bar, corresponds to only $9\times10^{-22}$ Torr.

\section*{How the deficiency crosses the film}

The interface is buried, so its influence must travel to the surface. There are two simple routes.

In the first, reaction (\ref{eq:react}) makes dissolved GeO molecules, which diffuse outwards. In the second, a substrate atom takes two oxygen atoms from the film. This adds one GeO$_2$ unit at the interface and leaves two oxygen vacancies. Each vacancy diffuses to the surface, where an oxide unit lacking one oxygen leaves as GeO. Two units are lost at the surface and one is gained at the interface, so the net loss is again one unit per two GeO.

The routes differ in the origin of the emitted atoms. Without isotope exchange, half of the germanium in the vapour comes from the substrate in the first route, while in the second all of it comes at first from the original oxide. Oxide formed at the interface from substrate atoms reaches the surface only when half the thickness is gone. Over the complete loss, half of the emitted germanium comes from the substrate in either route, so the difference lies in when it appears. To leading order in the deficiency the thinning rates have the same form, so a rate measurement alone does not separate them.

Let $c$ be the number of such carriers per volume and $N$ the number of GeO$_2$ units per volume. I assume a uniform film, dilute neutral carriers with diffusivity $D$, and a fast interface reaction that holds $c=c_0=N\theta$ there, with
\begin{equation}
\theta=\theta_0e^{-E_f/kT},\qquad D=D_0e^{-E_m/kT}.
\end{equation}

At the surface, carriers leave with a release velocity $w$, and vapour returns. For dilute carriers the content in balance with a gas pressure $p_{\rm gas}$ is $c_g=c_0p_{\rm gas}/p_{\rm eq}$, and the net flux is $J=w(c_s-c_g)$, where $c_s$ is the surface content.

The velocity $w$ follows from detailed balance. A gas of density $p/kT$ strikes a wall at the rate
\begin{equation}
\frac{p}{kT}\int_0^\infty v\sqrt{\frac{m}{2\pi kT}}\,e^{-mv^2/2kT}dv
=\frac{p}{kT}\sqrt{\frac{kT}{2\pi m}}
=\frac{p}{\sqrt{2\pi mkT}}.
\end{equation}
If a fraction $\alpha$ sticks, release must equal condensation when $c_s=c_0$ and $p_{\rm gas}=p_{\rm eq}$:
\begin{equation}
wc_0=\frac{\alpha p_{\rm eq}}{\sqrt{2\pi mkT}}.
\label{eq:release}
\end{equation}

In steady state the same flux crosses the film and the surface, $J=D(c_0-c_s)/L=w(c_s-c_g)$. Hence $c_0-c_s=JL/D$ and $c_s-c_g=J/w$. Adding these eliminates $c_s$:
\begin{equation}
J=\frac{c_0-c_g}{L/D+1/w}
=\frac{N\theta D}{L+L_s}\left(1-\frac{p_{\rm gas}}{p_{\rm eq}}\right),
\label{eq:flux}
\end{equation}
where
\begin{equation}
L_s=\frac Dw=\frac{N\theta D\sqrt{2\pi mkT}}{\alpha p_{\rm eq}} .
\end{equation}
The length $L_s$ is the film thickness at which diffusion and surface release offer equal resistance. A slow interface reaction with a linear rate law would add a further length to it.

Equation (\ref{eq:flux}) contains the answer to the first part of the question. The interface supplies the deficiency, the film transmits it, and removal of the vapour keeps the gradient alive. If the ambient is saturated with GeO, so that $p_{\rm gas}=p_{\rm eq}$, the flux vanishes although the interface is unchanged.

During an isothermal anneal in which $p_{\rm gas}\le p_{\rm eq}$, the steady profile falls linearly from $c_0$ towards the surface. The film is nowhere supersaturated, so disproportionation has no driving force inside it. Cooling changes this. With $E_f=0.8$ eV, a quench from 873 to 673 K leaves the oxide next to the interface supersaturated by a factor of 24, and precipitation of Ge then becomes thermodynamically possible.

\section*{The thinning law}

Each GeO molecule carries away one oxygen atom, and a film of thickness $L$ holds $2NL$ oxygen atoms per area, apart from a correction of relative order $\theta$. Therefore, in vacuum,
\begin{equation}
2N\frac{dL}{dt}=-J=-\frac{N\theta D}{L+L_s}.
\end{equation}
Multiplying by $(L+L_s)/N$ gives $2(L+L_s)\,dL/dt=-\theta D$. The left side is the time derivative of $L^2+2L_sL$ at constant temperature. With $L=L_0$ at $t=0$,
\begin{equation}
L^2+2L_sL=L_0^2+2L_sL_0-\theta Dt .
\label{eq:thin}
\end{equation}
The film is gone after
\begin{equation}
\tau=\frac{L_0^2+2L_sL_0}{\theta D}.
\label{eq:tau}
\end{equation}

When $L_0\gg L_s$, diffusion controls the loss and $\tau\approx L_0^2/\theta D$. When $L_0\ll L_s$, surface release controls it and $\tau\approx2L_sL_0/\theta D$. Doubling the thickness multiplies the lifetime by four in the first limit and by two in the second.

The use of a steady profile needs justification, because the film is shrinking. A profile adjusts in a time of order $L^2/D$, while the film lasts about $L^2/\theta D$. Their ratio is $\theta$, so the approximation needs $\theta\ll1$. This was tested on the molecular route by solving the full diffusion equation with a moving interface, starting from a film without deficiency. For $\theta=0.1$ and $L_s/L_0=0.1$, the time to reach half thickness differed from (\ref{eq:thin}) by $-1.4\%$ of the formula value. For the example below the difference was $-0.014\%$.

\section*{A 20 nm film at 873 K}

The oxide density is taken as 3.6 g/cm$^3$, which gives $N=20.7$ nm$^{-3}$. The other inputs are $\theta_0=50$, $E_f=0.8$ eV, $D_0=10^{11}$ nm$^2$/s, $E_m=1.4$ eV and $\alpha=10^{-3}$. They are rounded model choices. They give
\begin{align}
\theta&=50\,e^{-0.8/0.0752}=1.20\times10^{-3},\\
D&=10^{11}e^{-1.4/0.0752}\ \mathrm{nm^2/s}\approx828\ \mathrm{nm^2/s},
\end{align}
where the results use unrounded $kT$. The product is $\theta D=0.997$ nm$^2$/s.

The largest possible surface flux, (\ref{eq:release}), is 88.9 nm$^{-2}$s$^{-1}$. Hence
\begin{equation}
L_s=\frac{20.7\times0.997}{88.9}\ \mathrm{nm}=0.23\ \mathrm{nm}.
\end{equation}
This is much less than 20 nm, so diffusion controls the loss. That conclusion depends on $\alpha$: at $\alpha=1.2\times10^{-5}$, with the other inputs held fixed, $L_s$ would equal the film thickness.

The initial steady flux and the lifetime are
\begin{align}
J&=\frac{20.7\times0.997}{20+0.23}=1.02\ \mathrm{nm^{-2}s^{-1}},\\
\tau&=\frac{20^2+2(0.232)(20)}{0.997}\ \mathrm{s}\approx410\ \mathrm{s},
\end{align}
or about 7 minutes. The steady flux is set up in a time of order $L^2/6D=0.08$ s. The film first thins at $J/2N=0.025$ nm/s and then faster, since the diffusion path shortens. After half the lifetime 14.1 nm remain, so the second half removes more than twice as much oxide as the first.

Complete loss also consumes $NL_0/N_{\rm Ge}=20.7\times20/44=9.4$ nm of the substrate, where $N_{\rm Ge}=44$ nm$^{-3}$ is the density of Ge atoms.

A 10 nm film lasts 105 s. The ratio to the 20 nm film is 3.9, slightly below four because $L_s$ is not zero. For the 20 nm film, lowering the temperature to 823 K raises the lifetime to about 2400 s, and 773 K raises it to about 18\,000 s, or 5 hours.

The role of the substrate can now be read as a rate. Without germanium, even $\alpha=1$ allows an evaporation flux of no more than 0.031 nm$^{-2}$s$^{-1}$ in this model. The film on germanium loses GeO about 30 times faster than that bound, although its own $\alpha$ is $10^{-3}$. The rate ratio is far smaller than the pressure ratio of $2.8\times10^6$ for two reasons. The smaller $\alpha$ takes away a factor of 1000, and diffusion through the oxide lowers the flux from the surface maximum of 88.9 to 1.02 nm$^{-2}$s$^{-1}$, a further factor of 87.

\section*{Heating at a constant rate}

In a desorption experiment the temperature often rises as $dT=\beta\,dt$. Let $E=E_f+E_m=2.20$ eV, so that $\theta D=P_0e^{-E/kT}$ with $P_0=\theta_0D_0$. Most of the loss occurs in a narrow temperature interval, over which $L_s$ may be held constant. Integrating the thinning equation up to the end temperature $T_f$ gives
\begin{equation}
L_0^2+2L_sL_0=\frac{P_0}{\beta}\int^{T_f}e^{-E/kT}dT .
\end{equation}
Since $d(e^{-E/kT})/dT=(E/kT^2)e^{-E/kT}$, integration by parts gives
\begin{equation}
\int^{T_f}\!e^{-E/kT}dT=\frac{kT_f^2}{E}e^{-E/kT_f}-\int^{T_f}\!\frac{2kT}{E}e^{-E/kT}dT .
\end{equation}
The contribution of the cold lower limit is negligible. In the last integral the factor $2kT/E$ varies slowly and may be taken at $T_f$, which leaves the leading value of the original integral. Thus, for $kT_f\ll E$,
\begin{equation}
L_0^2+2L_sL_0\approx\frac{\theta D}{\beta}\,\frac{kT_f^2}{E}\left(1-\frac{2kT_f}{E}\right),
\label{eq:ramp}
\end{equation}
with $\theta D$ and $L_s$ taken at $T_f$.

For $\beta=0.5$ K/s, direct integration of the thinning equation gives end temperatures of 854, 891, 932 and 978 K for films of 5, 10, 20 and 40 nm. Equation (\ref{eq:ramp}) agrees within 0.3 K. The flux rises until the film is gone and then stops, because $\theta D$ grows while $L$ shrinks. A film of uneven thickness would end at different times in different places, which would round this edge.

If $L_s$ and the last factor in (\ref{eq:ramp}) are ignored, a plot of $\ln(L_0^2/T_f^2)$ against $1/T_f$ has slope $-E/k$. The four films give 2.24 eV, 2\% above the input. The main cause is $L_s$: it adds about $2L_s/L_0=10\%$ to the left side of (\ref{eq:ramp}) for the 5 nm film but about 1\% for the 40 nm film.

A higher end temperature for a thicker film does not by itself prove diffusion control, since surface control also makes thicker films last longer. The quadratic dependence on thickness is the sharper sign.

\section*{Ambient gas, fields and real stacks}

In an inert gas, GeO must also cross a stagnant layer of thickness $\delta$. With gas diffusivity $D_g$, the flux requires a pressure $JkT\delta/D_g$ at the oxide surface. For $\delta=5$ mm and $D_g=0.8$ cm$^2$/s the vacuum flux of the 20 nm film would need 0.082 of $p_{\rm eq}$. The layer therefore adds 8\% to the initial resistance and lowers the flux by a factor $1/1.082$. It is equivalent to about 1.7 nm of oxide added to $L_s$, so it matters much more for thin films.

Oxygen acts differently. In 1 bar of O$_2$ the equilibrium GeO pressure over the oxide is $K_2$ in bar, or $8\times10^{-14}$ Torr. If surface oxidation is fast enough to approach this equilibrium, arriving carriers are oxidised instead of emitted. Adding $\mathrm{GeO}+\tfrac12\mathrm{O_2}\to\mathrm{GeO_2}$ to the interface reaction gives $\tfrac12\mathrm{Ge}+\tfrac12\mathrm{O_2}\to\tfrac12\mathrm{GeO_2}$. The flux that thins the film in vacuum then thickens it.

A charged carrier would also drift. If the field is uniform and its potential energy falls linearly by $bkT$ towards the surface, the flux is $J=-D\,dc/dx+Dbc/L$, with $x$ measured from the interface. Multiplying by $e^{-bx/L}$ turns the right side into $-D\,d(ce^{-bx/L})/dx$. Integrating from $c=c_0$ at $x=0$ to $c=0$ at $x=L$ gives
\begin{equation}
Dc_0=\frac{JL}{b}(1-e^{-b}),\qquad
J=\frac{Dc_0}{L}\,\frac{b}{1-e^{-b}} .
\end{equation}
For a single charge and a favourable drop of 0.1 V, $b=1.33$ and the flux rises by a factor of 1.81, with $c_0$ held fixed. An opposing field slows the loss. A uniform field requires the charge of the carriers to be compensated or negligible. At $c_0=N\theta\approx2.5\times10^{19}$ cm$^{-3}$ and a relative permittivity of about 6 the Debye length is about 1 nm, far less than the film thickness. Uncompensated carriers at this density would bend the field, and the factor 1.81 would not apply. A steady flux of charged carriers that leave as neutral GeO also needs a balancing electronic or ionic current.

Errors in the inputs matter too. An error of 10 K changes $\theta D$ by a factor of 1.39, and an error of 0.1 eV in its activation energy, at fixed prefactor, changes it by 3.8. The 7 minutes therefore illustrate the model with the chosen inputs; a prediction for a real film needs a measured $\theta D$.

Loss of GeO from oxidised germanium is a real concern in vacuum and inert anneals at roughly 700 to 900 K. The 20 nm film, however, is far thicker than the oxide in a scaled gate stack, which is of order 1 nm and lies under a high-$k$ layer. For a bare 1 nm film at 873 K, (\ref{eq:tau}) gives $(1+2\times0.232)/0.997\approx1.5$ s. Such a film is less than three oxide units thick ($N^{-1/3}=0.36$ nm) and $L_s$ is smaller than one unit. The figure therefore stretches the continuum picture and rests on an infinitely fast interface reaction; a finite interface rate lengthens it. A covering layer adds its own resistance. If it is 3 nm thick and transmits the deficiency ten times less readily than GeO$_2$, it counts as 30 nm of oxide and is added to $L_s$. The lifetime becomes $(1+2\times30.2)/0.997\approx60$ s. This estimate assumes that the carrier takes its germanium through the cover, as on the molecular route; a vacancy reaching the top of the cover finds no germanium to release. It also fails if the cover has pinholes, reacts with the oxide or supplies oxygen. Voids and crystallisation of the GeO$_2$ are also left out; they would make the loss uneven. The numerical output below lists the inputs and results.

\section*{Table of computed values}
\begin{verbatim}
Anneal temperature: 873 K; film thickness: 20 nm
Oxide density input: 3.6 g/cm3
GeO2 units per volume N: 20.7 nm^-3
Ge atoms per volume, input: 44 nm^-3
Interface reaction per GeO: h1 = 2.40 eV, s1 = 1.95 meV/K
GeO2 decomposition: h2 = 5.30 eV, s2 = 2.90 meV/K
Deficiency: prefactor 50, formation energy 0.8 eV
Diffusion: D0 = 1.0e+11 nm2/s, migration energy 1.4 eV
Sticking probability, input: 1.0e-03
Ge and GeO2 used per GeO: 0.50 and 0.50
GeO pressure with Ge: 7.041e-02 Torr
GeO pressure without Ge, vacuum: 2.483e-08 Torr
Pressure ratio with/without Ge: 2.84e+06
O2 pressure set by interface: 9.28e-22 Torr
GeO pressure over GeO2 in 1 bar O2: 7.83e-14 Torr
Interface deficiency theta: 1.204e-03
Diffusivity D: 827.7 nm2/s
Product theta*D: 0.997 nm2/s
Maximum surface flux, input sticking: 88.91 nm^-2 s^-1
Surface length Ls: 0.232 nm
Sticking at which Ls equals film thickness: 1.16e-05
Initial steady GeO flux: 1.021 nm^-2 s^-1
Flux without Ge, unit sticking: 0.0314 nm^-2 s^-1
Flux ratio with/without Ge: 32.5
Initial thinning rate: 0.0246 nm/s
Film lifetime: 410.7 s = 6.85 min
Thickness left at half the lifetime: 14.08 nm
Substrate Ge consumed in full loss: 9.42 nm
Lifetime of 20 nm film at 773 K: 18187 s
Lifetime of 20 nm film at 823 K: 2435 s
Lifetime of 10 nm film at 873 K: 105.0 s
Heating rate: 0.5 K/s
Ramp end, 5 nm: integrated 853.7 K, formula 853.7 K
Ramp end, 10 nm: integrated 891.0 K, formula 891.1 K
Ramp end, 20 nm: integrated 932.4 K, formula 932.6 K
Ramp end, 40 nm: integrated 978.2 K, formula 978.5 K
Apparent energy from ramp: 2.245 eV; input sum: 2.20 eV
Diffusion start-up time L^2/(6D): 0.081 s
Storage error in time to half thickness: -0.0140 %
Same error for theta = 0.1, Ls/L0 = 0.1: -1.40 %
Gas layer inputs: 5 mm, 0.8 cm2/s
Gas-layer resistance / film resistance: 0.082
Flux factor, charge +e and 0.1 V drop: 1.81
Rate factor for 10 K higher temperature: 1.39
Rate factor for 0.1 eV error in energy: 3.78
Interface supersaturation after quench to 673 K: 23.6
\end{verbatim}
